\section*{Why separation-dependent electron interactions do not shift long-wavelength cyclotron resonance}

\section{Which mass belongs in the fit}

A far-infrared transmission line is to be turned into an effective mass, or a transport model is to predict where that line lies. Should the mass be corrected for exchange and correlation? For a single parabolic mass, a uniform layer and a long-wavelength field, the answer is no. The line lies at $eB/m$ with the band mass $m$, however strong the repulsion. A correction taken from the energy of one added electron would enter an effect that the collective motion does not have.

This is Kohn's theorem. The interactions are assumed to depend on electron separations alone. The theorem protects one collective transition. It leaves interactions free to change the ground-state energy, the other excitations and the path of each electron. A mass inferred from the thermal damping of quantum oscillations, or from an activation gap, is therefore not protected by the argument below.

\section{The pair forces cancel}

Take $N$ electrons of charge $-e$ in a field $B$ along $z$, with vector potential $\mathbf A=(-By/2,Bx/2,0)$ and kinetic momentum $\boldsymbol\Pi_i=\mathbf p_i+e\mathbf A(\mathbf r_i)$. The Hamiltonian is
\begin{equation}
H=\sum_i\left[\frac{\Pi_{ix}^2+\Pi_{iy}^2}{2m}+h_z(i)\right]+U,\qquad
U=\sum_{i<j}u(\mathbf r_i-\mathbf r_j).
\end{equation}
Here $h_z$ holds the motion along $z$ and the well potential $V(z)$. It commutes with the in-plane kinetic momenta because $\mathbf B$ is perpendicular to the layer. Spin-orbit coupling, in-plane disorder, sample edges and lattice coupling are absent.

For one electron, momentum acts on the vector potential as a derivative:
\begin{align}
[\Pi_x,\Pi_y]&=e[p_x,A_y]+e[A_x,p_y]\nonumber\\
&=-i\hbar e(\partial_xA_y-\partial_yA_x)=-i\hbar eB.
\end{align}
Let $T=(\Pi_x^2+\Pi_y^2)/2m$ and $\omega_c=eB/m$. Since $\Pi_x$ commutes with its own square,
\begin{align}
[T,\Pi_x]&=\frac{1}{2m}\left(\Pi_y[\Pi_y,\Pi_x]+[\Pi_y,\Pi_x]\Pi_y\right)=i\hbar\omega_c\Pi_y,\\
[T,\Pi_y]&=\frac{1}{2m}\left(\Pi_x[\Pi_x,\Pi_y]+[\Pi_x,\Pi_y]\Pi_x\right)=-i\hbar\omega_c\Pi_x.
\end{align}
Adding $i$ times the second line to the first gives, for $\Pi_+=\Pi_x+i\Pi_y$,
\begin{equation}
[T,\Pi_+]=i\hbar\omega_c\Pi_y+\hbar\omega_c\Pi_x=\hbar\omega_c\Pi_+.
\end{equation}

Now sum over electrons, $P_+=\sum_i\Pi_{i+}$. The interaction commutes with $\mathbf A$, and $[U,\mathbf p_i]=i\hbar\nabla_iU$. Each pair contributes
\begin{equation}
\nabla_iu(\mathbf r_i-\mathbf r_j)+\nabla_ju(\mathbf r_i-\mathbf r_j)=0,
\end{equation}
because moving both electrons together leaves their separation unchanged. Hence $[U,P_+]=0$ and
\begin{equation}
[H,P_+]=\hbar\omega_cP_+. \label{ladder}
\end{equation}
This is Newton's third law in operator form. It uses no weak-coupling expansion and no property of $u$ beyond its argument.

\section{Why light sees one line}

A uniform in-plane electric field couples through $H'=e\mathbf E(t)\cdot\sum_i\mathbf r_i$. Let $R_+=\sum_i(x_i+iy_i)$. From $[\Pi_x^2,x]=-2i\hbar\Pi_x$, and the same for $y$, $[H,R_+]=-i\hbar P_+/m$. Between eigenstates $|a\rangle$ and $|b\rangle$ of $H$ this reads
\begin{equation}
(E_b-E_a)\langle b|R_+|a\rangle=-\frac{i\hbar}{m}\langle b|P_+|a\rangle .
\end{equation}
A transition at non-zero energy thus needs a matrix element of $P_+$. Taking the same element of Eq.~\eqref{ladder} gives
\begin{equation}
(E_b-E_a-\hbar\omega_c)\langle b|P_+|a\rangle=0.
\end{equation}
Either the matrix element vanishes or the energy gain is $\hbar\omega_c$. The Hermitian conjugate $P_-$ lowers the energy by the same amount. The starting state was not specified, so heating redistributes the initial states without moving the line.

The net strength is fixed as well. Absorption minus stimulated emission is proportional to $\langle P_-P_+-P_+P_-\rangle$, and
\begin{equation}
[P_-,P_+]=2i\sum_i[\Pi_{ix},\Pi_{iy}]=2N\hbar eB,
\end{equation}
which contains neither interaction nor temperature.

The same result holds in the time domain. With $E_+=E_x+iE_y$, $[H',P_+]=i\hbar NeE_+$, so Heisenberg's equation gives
\begin{equation}
\frac{dP_+}{dt}=\frac{i}{\hbar}[H+H',P_+]=i\omega_cP_+-NeE_+ . \label{motion}
\end{equation}
For $E_+=E_0e^{i\omega t}$, multiply by $e^{-i\omega_ct}$. The left side and the first term on the right combine into a total derivative, and integration from zero gives
\begin{equation}
P_+(t)=P_+(0)e^{i\omega_ct}-NeE_0
\frac{e^{i\omega t}-e^{i\omega_ct}}{i(\omega-\omega_c)} .
\end{equation}
As $\omega\to\omega_c$ the fraction tends to $te^{i\omega_ct}$: the driven amplitude grows linearly until some damping stops it.

This law was tested with five classical electrons repelling as $1/r^2$, in units $m=e=B=1$ with unit Coulomb strength, drive amplitude 0.1 and drive frequency 0.7. Over 30 time units the total velocity departed from the formula by at most $4\times10^{-10}$. One electron departed from the corresponding free-electron law by up to 0.64. The forces are active, but they cancel in the sum.

\section{A strongly interacting example}

Consider a GaAs quantum well with rough typical parameters: $m=0.067\,m_0$, density $3\times10^{11}$ cm$^{-2}$, width 20 nm, mobility $10^6$ cm$^2$/Vs, 5 T and 4.2 K. The resonance energy is $\hbar\omega_c=8.639$ meV, or 2.089 THz. The magnetic length $l_B=\sqrt{\hbar/eB}$ is 11.47 nm, and the Coulomb energy at that distance, with static permittivity 12.9, is 9.729 meV. Their ratio,
\begin{equation}
\frac{9.729\ \mathrm{meV}}{8.639\ \mathrm{meV}}=1.126,
\end{equation}
shows that the interaction is not a small perturbation. At the distance $l_B$, the 20 nm width of the well softens the repulsion by about 7 per cent, which does not change this conclusion.

Three spin-polarised electrons were diagonalised at this ratio in Landau orbitals. The initial state was the lowest one at fixed angular momentum, in a basis with at most three cyclotron quanta. The final basis allowed four. Since $P_+$ adds one quantum, this pair of truncated spaces preserves Eq.~\eqref{ladder}. The calculation therefore tests the operator identity, not the convergence of the interaction energy.

In this basis the repulsion raised the initial energy by $0.958\,\hbar\omega_c$, about 8.3 meV, yet the line stayed at $1.00000000\,\hbar\omega_c$. Halving or doubling the coupling, with the sector and basis held fixed, left it there too. At the GaAs ratio, 12 final levels lay between 0.5 and 1.5 $\hbar\omega_c$ above the initial state. All the strength, to within one part in $10^9$, was within $10^{-8}\,\hbar\omega_c$ of the predicted energy. Interacting levels are present nearby, but uniform light does not reach them.

\section{What lets interactions back in}

\subsection{More than one mass}

Light drives the current, which is proportional to $\sum_i\boldsymbol\Pi_i/m_i$. Let $\mathbf F$ be the total force of species $b$ on species $a$. The reaction on $b$ is $-\mathbf F$, and the contribution to the summed acceleration is
\begin{equation}
\frac{\mathbf F}{m_a}-\frac{\mathbf F}{m_b}=\mathbf F\left(\frac1{m_a}-\frac1{m_b}\right).
\end{equation}
It vanishes for equal masses. In the three-electron model, making one electron heavier by a factor 1.25 gives free lines at 1.000 and 0.800 $\hbar\omega_c$, where $\omega_c$ belongs to the lighter mass. With the interaction on, the strongest lines are at 0.838, 1.024 and 1.027, carrying 36, 35 and 20 per cent of the strength. Allowing one quantum fewer or one more in both bases changes the strongest line from 0.8379 to 0.8384 or 0.8375, and the other two lines drift by similar amounts. The third decimal is therefore uncertain, but the shift is not a product of the basis.

This matters for silicon and germanium channels when valleys with different in-plane masses are occupied together. Anisotropy alone is less harmful. If every electron has the same principal masses $m_x$ and $m_y$ along the same axes, the pair forces still cancel in $\mathbf P$, and
\begin{equation}
\dot P_x=-\frac{eB}{m_y}P_y,\qquad \dot P_y=\frac{eB}{m_x}P_x .
\end{equation}
Differentiating the first equation and inserting the second gives $\ddot P_x=-(e^2B^2/m_xm_y)P_x$. The line is at $eB/\sqrt{m_xm_y}$, again without an interaction term. Valleys with equal principal masses but differently oriented axes do not share this protection when they are occupied together, because their velocities are then different functions of momentum.

\subsection{Impurities and confinement}

An in-plane potential $W(\mathbf r)$ adds the external force $-\sum_i\nabla W(\mathbf r_i)$. In general this depends on where the individual electrons are, and interactions affect that. An attractive Gaussian impurity of depth $0.3\,\hbar\omega_c$ and standard width $l_B$ split the three-electron line: about half of the strength went to $0.982\,\hbar\omega_c$ and a little over 40 per cent to $1.007\,\hbar\omega_c$. Doubling the repulsion put 88 per cent of the strength at $0.988\,\hbar\omega_c$, so the spectrum now depends on the interaction. One such impurity for three electrons is a dense arrangement, so this is no estimate for a clean well.

A parabolic potential $W=m\omega_0^2r^2/2$ is a useful exception. Its total force is $-m\omega_0^2\mathbf R$, with $\mathbf R=\sum_i\mathbf r_i$, and $\dot R_+=P_+/m$. Therefore
\begin{equation}
\ddot R_+=i\omega_c\dot R_+-\omega_0^2R_+ .
\end{equation}
Inserting $R_+\propto e^{i\omega t}$ gives $\omega^2-\omega_c\omega-\omega_0^2=0$, or
\begin{equation}
\omega=\frac{\omega_c}{2}\pm\sqrt{\frac{\omega_c^2}{4}+\omega_0^2}.
\end{equation}
The sign of $\omega$ gives the sense of rotation. Confinement shifts the resonance, but electron--electron repulsion does not.

\subsection{Nonparabolic bands}

In a two-band estimate with gap $E_g=1.52$ eV, the levels obey
\begin{equation}
E_n\left(1+\frac{E_n}{E_g}\right)=E_w+\left(n+\tfrac12\right)\hbar\omega_c ,
\end{equation}
where $E_w=14.03$ meV is the hard-wall confinement energy. The ladder is no longer evenly spaced. The $0\to1$ transition falls to 8.393 meV and the $1\to2$ transition to 8.304 meV, which are 2.85 and 3.88 per cent below the parabolic value. These digits belong to the hard-wall model. Barriers of 230 meV lower the kinetic energy along $z$ to 8--9 meV, and the same formula then gives a $0\to1$ fall of about 2.2 per cent, before the heavier in-plane mass of the barrier is counted.

These falls are entirely a one-electron effect, since the levels contain no repulsion. In the three-electron model with these levels, interactions moved the mean line by a further $-2.9\times10^{-4}\,\hbar\omega_c$, about $-0.003$ meV. This calculation kept the coupling through $P_+$, an approximation to the nonparabolic current. It shows that the protection is lost and that the mean line moves little when all electrons start in the lowest level. It does not describe the example layer, where two levels are occupied and repulsion redistributes strength between two transitions.

\section{How long the wavelength must be}

A field varying in the plane compresses the electrons, and the resulting charge pushes back. Let the density change $\delta n$ and the velocity $\mathbf v$ vary as $e^{iqx}$ in a thin layer. The potential decays as $e^{-q|z|}$ on both sides, so Gauss's law gives $2\epsilon_0\epsilon q\phi=-e\,\delta n$, where $\epsilon$ is the mean relative permittivity of the two sides. The force on an electron is $e\,\partial_x\phi=ieq\phi$. Without pressure or exchange terms, the linear equations are
\begin{align}
\dot{\delta n}&=-iqn\,v_x,\qquad \dot v_y=\omega_cv_x,\\
\dot v_x&=-\omega_cv_y-\frac{ie^2}{2m\epsilon_0\epsilon}\,\delta n .
\end{align}
Differentiating the last equation and inserting the first two gives
\begin{equation}
\ddot v_x=-\left(\omega_c^2+\omega_p^2\right)v_x,\qquad
\omega_p^2=\frac{ne^2q}{2m\epsilon_0\epsilon}.
\end{equation}
The shift vanishes as $q\to0$, in agreement with the theorem.

For a 1 $\mu$m period imposed on a thin layer at the surface itself, $\epsilon=(12.9+1)/2=6.95$ and $\hbar\omega_p=5.283$ meV. The resonance at this wavenumber is
\begin{equation}
\sqrt{8.639^2+5.283^2}\ \mathrm{meV}\simeq10.13\ \mathrm{meV},
\end{equation}
17 per cent above $\hbar\omega_c$. The air matters less for a deeper layer: 100 nm below the surface, the shift is about 12 per cent. Screening by the metal of a real grating is left out. The unpatterned layer at normal incidence has no in-plane wavenumber. Light travelling along the plane in GaAs would have a wavenumber about 40 times smaller than that of the grating.

Bulk material needs separate care. There a uniform displacement of the electrons against the fixed positive background can charge the sample surfaces, and the resulting field need not vanish for a large sample. It comes from the background and sample shape, not from a failure of the pair forces to cancel. The $\omega_c$ pole then belongs to the response to the total internal field.

\section{Position is protected, width is not}

Scattering can be represented roughly by adding $-P_+/\tau$ to Eq.~\eqref{motion}. The mobility gives $\tau=38.1$ ps and a full width $2\hbar/\tau=0.035$ meV. This is a rough guide, because the transport time gives little weight to small-angle scattering.

The layer also loses energy by radiating. For light entering from vacuum onto a half-infinite substrate of index $n_s$, let $E_i$, $E_r$ and $E_s$ be the incident, reflected and sheet fields, $j$ the sheet current density and $Z_0$ the vacuum impedance. Continuity of the electric field and the magnetic-field jump give
\begin{equation}
E_i+E_r=E_s,\qquad E_i-E_r-n_sE_s=Z_0j .
\end{equation}
Adding them yields $E_s=(2E_i-Z_0j)/(1+n_s)$. For sheet area $\mathcal A$, $n=N/\mathcal A$ and $j_+=-eP_+/(m\mathcal A)$. The part of $-NeE_s$ produced by the current is then
\begin{equation}
\frac{NeZ_0j_+}{1+n_s}=-\Gamma P_+,\qquad
\Gamma=\frac{Z_0ne^2}{m(1+n_s)} .
\end{equation}
Since $\Gamma$ is real, it damps the motion without changing its frequency. With $n_s=3.6$ the radiative full width is 0.136 meV, and the total is 0.171 meV. Reading the whole width as scattering would make $\tau$ too short by a factor of about five. Reflections from the back of a real substrate add a phase to the returning field and can also shift the apparent line.

\section{Using the result on a real well}

The zero-field Fermi energy of the example well, 10.72 meV, is well below the 42.09 meV hard-wall spacing to the second subband, so one subband is a fair starting point. Finite barriers reduce this spacing, to about 30 meV for a height of 230 meV, and band bending by the electron charge lowers it to about 27 meV for symmetric doping, which still leaves it well above the Fermi energy. Of the effects estimated here, nonparabolicity moves the line most in the unpatterned layer. If a line at the calculated 8.393 meV were fitted with $eB/m$, the result would be
\begin{equation}
m=0.067\,m_0\times\frac{8.639}{8.393}=0.069\,m_0 .
\end{equation}
The increase comes from the band, not from electron repulsion. At filling factor 2.48, counting two spins per Landau level, both calculated transitions are available in the one-electron picture. Their separation of 0.089 meV exceeds the scattering width of 0.035 meV, so without repulsion they would appear as two dips in transmission. The larger radiative width does not merge them, because it comes from the field of the summed current. A scattering width three times larger would nearly merge them. Repulsion couples the two transitions with an exchange energy far above 0.089 meV. In a time-dependent Hartree--Fock estimate it draws the two transitions of one spin into a single line close to their strength-weighted mean, about 8.36 meV if both spins fill the upper level equally. The individual lines thus move by several hundredths of a meV while the mean barely changes, and the fitted mass remains $0.069\,m_0$.

Lattice coupling is also outside the theorem, since phonons exchange momentum with the electrons. A weak-coupling bulk estimate gives a 1.2 per cent mass increase. A measured bulk mass already contains this, so it should not be added again. Confinement and field enlarge the effect: for one electron in the 20 nm well at 5 T, the same order of perturbation theory lowers the $0\to1$ line by about 1.9 per cent, which leaves some 0.7 per cent, or 0.06 meV, beyond the bulk value. Screening and level occupation are not included in this figure.

For a uniform, single-mass layer at normal incidence, these results lead to the following procedure:
\begin{itemize}
\item Fit the line position with the band mass, including nonparabolicity and confinement, and add no exchange or correlation mass.
\item Fit radiative and scattering widths separately before quoting $\tau$.
\item If the position changes with density, examine band filling, subband occupation, disorder, lateral patterning and reflections from the back of the substrate. Repulsion can take part through the first four, but not by itself.
\item In a many-electron calculation, use the theorem as a check: with one parabolic mass and no external in-plane force, a line that moves with interaction strength reveals an approximation that breaks the cancellation of pair forces.
\end{itemize}
The remaining inputs and intermediate values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
GaAs WELL, ROUGH TYPICAL INPUTS
mass 0.067 m0; static eps 12.9; high-freq eps 10.9
B 5.0 T; density 3.0e+11 cm^-2; T 4.2 K
mobility 1.0e+06 cm2/Vs; well width 20 nm
gap 1.52 eV; LO phonon 36.0 meV; index 3.6
RESONANCE AND INTERACTION SCALE
hbar omega_c = 8.639 meV; frequency = 2.089 THz
vacuum wavelength = 143.5 um; l_B = 11.47 nm
Coulomb energy at l_B = 9.729 meV; ratio = 1.126
filling factor = 2.481
light wavenumber in GaAs times l_B = 1.81e-03
THREE ELECTRONS, ENERGIES IN hbar omega_c
basis sizes: initial 146, final 246
largest element of [U,P+] (scaled) = 1.8e-15
same for P+ of one species only = 0.222
coupling x0.0: energy above free 0.0000, line 1.00000000
coupling x0.5: energy above free 0.4899, line 1.00000000
coupling x1.0: energy above free 0.9584, line 1.00000000
coupling x2.0: energy above free 1.8430, line 1.00000000
final levels between 0.5 and 1.5 at coupling x1: 12
CONTROLS, ENERGIES IN hbar omega_c
two masses, ratio 1.25: free lines 1.000, 0.800
  interacting line 0.8379, share of strength 0.3634
  interacting line 1.0239, share of strength 0.3458
  interacting line 1.0270, share of strength 0.1955
  strongest line in smaller basis = 0.8384
  strength moved over 0.001 from free lines = 1.0000
impurity depth -0.3, width l_B: strongest line 0.9825
  strength moved over 0.001 from 1 = 1.0000
two-band levels: free line 0.971456
  shift of mean line by interaction = -2.93e-04
CLASSICAL DRIVEN ELECTRONS, UNITS m=e=B=1
5 electrons, drive 0.1, drive frequency 0.7
largest error of closed law for total velocity = 4.0e-10
largest departure of one electron from free law = 0.643
NEGLECTED EFFECTS IN THE GaAs WELL
hard-wall confinement energy = 14.03 meV
spacing to second subband = 42.09 meV
zero-field Fermi energy = 10.72 meV
thermal energy kT = 0.362 meV
two-band line 0->1 = 8.393 meV (-2.85 %)
two-band line 1->2 = 8.304 meV (-3.88 %)
polaron alpha = 0.0716; mass change = 1.21 %
scattering time = 38.1 ps; full width = 0.0346 meV
radiative full width = 0.1360 meV
total full width = 0.1706 meV
grating period 1.0 um; mean eps 6.95
plasmon energy there = 5.283 meV
magnetoplasmon = 10.127 meV (17.2 % above omega_c)
\end{verbatim}
